**Binding-energy distribution behind a Langmuir–Freundlich isotherm**

The program tests that θ = (Kp)^n/[1+(Kp)^n], with 0 < n < 1, is a mixture of Langmuir sites with density F(x) = sin(πn)/{2π[cosh(nx)+cos(πn)]}. Here p is pressure, K the adsorption constant, and x = (E−E₀)/kT the binding energy measured from its centre E₀ in units of kT. It asserts that quadrature over F returns the isotherm, and that continuing the isotherm into the complex plane through its differential equation returns F. Further assertions cover the variance, Fourier transform, cumulative fraction, low-pressure exponents and long-time purge law, and the imitation of n = 1/2 by dissociative adsorption on identical sites. For an illustrative case of molecular water on hydroxylated alumina at 400 K, with n = 0.6, half coverage at 0.1 Torr and an assumed attempt rate of 10¹³ s⁻¹, the output gives E₀ = 0.64 eV and a standard deviation of 0.083 eV. That attempt rate is low for water; 7 × 10¹⁴ s⁻¹ would raise E₀ by about 0.15 eV and leave the standard deviation unchanged. About 5 × 10⁻⁴ of the sites remain occupied after a 1 s purge without readsorption. Mean-field repulsion on identical sites, matched at half coverage, reproduces the same isotherm to within 0.027 in absolute coverage between 0.001 and 1 Torr, so a rough fit to the isotherm does not prove a spread of energies. With this matching the relative difference is large at low pressure: at 0.001 Torr the repulsion gives a coverage of 0.034 and the mixture 0.059. Refitting the repulsion strength and the pressure scale can, however, bring the largest relative difference over this pressure range down to about 9%.

## Numerical check

```python
# Result under test: a Langmuir-Freundlich isotherm
#   theta = (K p)^n / (1 + (K p)^n), 0 < n < 1,
# is a mixture of Langmuir sites with density per unit x
#   F(x) = sin(pi n) / (2 pi (cosh(n x) + cos(pi n))).
# x = (E - E0)/(k T): reduced binding energy; u = ln(K p): reduced
# log pressure; E > 0 is binding; E0 is the centre of the distribution.
import numpy as np
from scipy import constants as const
from scipy.integrate import simpson, solve_ivp
from scipy.optimize import brentq
from scipy.special import expit, gamma


def density(x, n):
    return np.sin(np.pi*n)/(2*np.pi*(np.cosh(n*x) + np.cos(np.pi*n)))


def cumulative(x, n):
    return 0.5 + np.arctan(np.tan(np.pi*n/2)*np.tanh(n*x/2))/(np.pi*n)


def sips(u, n):
    return expit(n*u)


step = 0.05
grid = np.arange(-2400, 2401)*step


def integral(values):
    # Uniform sums converge exponentially for these analytic integrands.
    return step*np.sum(values, axis=-1)


# Mixture integral, area, variance, Fourier transform and cumulative.
mixture_error = 0.0
for n_test in (0.35, 0.6, 0.85):
    F_test = density(grid, n_test)
    assert abs(integral(F_test) - 1) < 1e-8
    for u in np.linspace(-8, 8, 17):
        mixed = integral(F_test*expit(grid + u))
        mixture_error = max(mixture_error, abs(mixed - sips(u, n_test)))
    variance = integral(F_test*grid**2)
    assert abs(variance/(np.pi**2/3*(1/n_test**2 - 1)) - 1) < 1e-6
    for k in (0.3, 1.0, 1.7):
        transform = integral(F_test*np.cos(k*grid))
        formula = np.sinh(np.pi*k)/(n_test*np.sinh(np.pi*k/n_test))
        assert abs(transform - formula) < 1e-8
    for x in (-4.0, 1.0, 5.0):
        part = np.linspace(-120, x, 20001)
        area = simpson(density(part, n_test), x=part)
        assert abs(area - cumulative(x, n_test)) < 1e-7
assert mixture_error < 1e-8

# Continue the isotherm by its differential equation, without choosing
# a branch of a fractional power.
continuation_error = 0.0
for n_test in (0.35, 0.6, 0.85):
    for x in (-3.0, 0.0, 2.0):
        path = solve_ivp(lambda phi, y: 1j*n_test*y*(1 - y),
                         (0, np.pi), [complex(sips(-x, n_test))],
                         method='DOP853', rtol=1e-10, atol=1e-12)
        assert path.success
        found = path.y[0, -1].imag/np.pi
        continuation_error = max(continuation_error,
                                 abs(found - density(x, n_test)))
assert continuation_error < 1e-7

# The inversion rule must also recover an unrelated Gaussian density.
fine = np.linspace(-10, 10, 200001)
gauss = np.exp(-fine**2/2)/np.sqrt(2*np.pi)
offset = 1e-3
for y in (-1.0, 0.0, 1.5):
    u_complex = -y + 1j*(np.pi - offset)
    theta_complex = np.sum(gauss/(1 + np.exp(-fine - u_complex)))
    theta_complex *= fine[1] - fine[0]
    expected = np.exp(-y**2/2)/np.sqrt(2*np.pi)
    # The finite distance from the cut gives an error of order offset.
    assert abs(theta_complex.imag/np.pi - expected) < 3e-3

# Transform of one Langmuir site's slope.
for k in (0.5, 1.0, 2.0):
    site_transform = integral(expit(grid)*expit(-grid)*np.cos(k*grid))
    assert abs(site_transform - np.pi*k/np.sinh(np.pi*k)) < 1e-8

# A mixture cannot be steeper than one site; n > 1 violates this bound.
h = 1e-4
site_slopes = (expit(grid + h) - expit(grid - h))/(2*h)
steep_slope = (sips(h, 1.5) - sips(-h, 1.5))/(2*h)
assert steep_slope > np.max(site_slopes) + 0.1

# Identical sites with dissociative adsorption imitate n = 1/2.
for u in (-6.0, -1.0, 3.0):
    dissociative = brentq(lambda q: np.exp(u)*(1-q)**2 - q**2, 0, 1)
    mixed = integral(density(grid, 0.5)*expit(grid + u))
    assert abs(dissociative - mixed) < 1e-8

# Example: illustrative parameters for molecular water on hydroxylated
# alumina. The attempt rate is low for water; a higher one raises E0 and
# shortens the residence time at a fixed energy cutoff.
n = 0.6
T = 400.0
T_hot = 450.0
p_half = 0.1                  # Torr
sites_nm2 = 5.0
attempt = 1e13                # 1/s
E_cap = 1.2                   # eV
E_second = 0.45               # eV, rough second-layer binding
torr = const.torr
mass = 18.015*const.atomic_mass
sites = sites_nm2*1e18
kT = const.k*T/const.e
kT_hot = const.k*T_hot/const.e
arrival = p_half*torr/np.sqrt(2*np.pi*mass*const.k*T)/sites
E0 = kT*np.log(attempt/arrival)
F = density(grid, n)
sigma = kT*np.sqrt(integral(F*grid**2))
half_x = brentq(lambda x: density(x, n) - density(0, n)/2, 0, 30)
width_formula = 2*np.arccosh(2 + np.cos(np.pi*n))/n
assert abs(2*half_x - width_formula) < 1e-8
fwhm = 2*half_x*kT
negative = cumulative(-E0/kT, n)
x_cap = (E_cap - E0)/kT
above_cap = cumulative(-x_cap, n)
strong = cumulative(-0.2/kT, n)

# Low-pressure exponents with and without an upper energy cutoff.
capped_grid = np.linspace(-80, x_cap, 40001)
capped_F = density(capped_grid, n)


def capped_coverage(u):
    return simpson(capped_F*expit(capped_grid + u), x=capped_grid)


def full_coverage(u, ratio=1.0):
    return integral(F*expit(ratio*grid + u))


def log_slope(function, u):
    d = 0.01
    return (np.log(function(u+d)) - np.log(function(u-d)))/(2*d)


u_low = -x_cap - 8
slope_full = log_slope(full_coverage, u_low)
slope_capped = log_slope(capped_coverage, u_low)
assert abs(slope_full - n) < 0.01
assert abs(slope_capped - 1) < 0.01
p_henry = p_half*np.exp(-x_cap)

# The same physical energy distribution at a higher temperature.
ratio = T/T_hot
tail_hot = log_slope(lambda u: full_coverage(u, ratio), -25.0)
assert abs(tail_hot - n*T_hot/T) < 0.005
u_grid = np.arange(-300, 301)*0.2
slopes_hot = np.array([integral(F*expit(ratio*grid+u)
                                * expit(-ratio*grid-u)) for u in u_grid])
var_hot = 0.2*np.sum(slopes_hot*u_grid**2)
n_var_hot = np.pi/np.sqrt(3*var_hot)
n_rule = 1/np.sqrt(1 + ratio**2*(1/n**2 - 1))
assert abs(n_var_hot - n_rule) < 1e-5
assert abs(tail_hot - n_var_hot) > 0.01
n_mid_hot = 4*slopes_hot[300]
p_half_hot = (sites*attempt*np.sqrt(2*np.pi*mass*const.k*T_hot)
              * np.exp(-E0/kT_hot)/torr)

# Purge: independent first-order desorption without readsorption.


def residual(time):
    survival = np.exp(-arrival*time*np.exp(-grid))
    return integral(F*expit(grid)*survival)


def residual_capped(time):
    survival = np.exp(-arrival*time*np.exp(-capped_grid))
    return simpson(capped_F*expit(capped_grid)*survival, x=capped_grid)


purge_law = {}
for time in (1.0, 10.0):
    purge_law[time] = (arrival*time)**(-n)/gamma(1-n)
    assert abs(residual(time)/purge_law[time] - 1) < 0.01

# Mean-field repulsion on identical sites, matched at half coverage.
repulsion = 4*kT*(1/n - 1)


def repulsive_coverage(u):
    return brentq(lambda q: np.log(q/(1-q)) + repulsion/kT*(q-0.5) - u,
                  1e-12, 1-1e-12)


mid_slope = (repulsive_coverage(0.01) - repulsive_coverage(-0.01))/0.02
assert abs(mid_slope - n/4) < 1e-5
pressures = np.logspace(-3, 0, 61)
u_values = np.log(pressures/p_half)
mimic = max(abs(repulsive_coverage(u)-sips(u, n)) for u in u_values)
assert mimic < 0.05

# Hidden ripple in the density: 50 percent modulation, crest at E0.
# Other positions of the crests can give larger coverage changes.


def ripple_effect(period):
    changed = F*(1 + 0.5*np.cos(2*np.pi*kT*grid/period))
    changed /= integral(changed)
    return max(abs(integral((changed-F)*expit(grid+u))) for u in u_values)


ripple_fine = ripple_effect(0.06)
ripple_coarse = ripple_effect(0.12)
assert ripple_fine < ripple_coarse/5
assert ripple_fine < 0.005

K_second = np.exp((E_second-E0)/kT)/p_half
second_01 = K_second*0.1/(1 + K_second*0.1)
second_1 = K_second/(1 + K_second)
slow_time = 1/(arrival*0.001/p_half)
cap_life = np.exp(E_cap/kT)/attempt


def show(label, value, unit='', digits=4):
    print(f'{label}: {value:.{digits}g} {unit}'.rstrip())


show('Largest mixture-integral error', mixture_error, digits=2)
show('Largest continuation error', continuation_error, digits=2)
show('Exponent n', n)
show('Temperature', T, 'K')
show('Half-coverage pressure', p_half, 'Torr')
show('Site density', sites_nm2, 'nm^-2')
show('Attempt rate', attempt, 's^-1')
show('Thermal energy kT', kT, 'eV')
show('Arrival rate per site at half coverage', arrival, 's^-1')
show('Central binding energy E0', E0, 'eV')
show('Peak density per unit x', density(0, n))
show('Peak density per energy', density(0, n)/kT, 'eV^-1')
show('Standard deviation', sigma, 'eV')
show('Full width at half maximum', fwhm, 'eV')
show('Reduced full width', 2*half_x)
show('Site fraction more than 0.2 eV above E0', strong)
for p in (0.001, 0.01, 0.1, 1.0):
    u = np.log(p/p_half)
    print(f'Coverage at {p:g} Torr: mixture {full_coverage(u):.4f}, '
          f'single energy {expit(u):.4f}')
show('Site fraction at negative energy', negative, digits=3)
show('Upper energy cutoff', E_cap, 'eV')
show('Site fraction above cutoff', above_cap, digits=3)
show('Henry crossover pressure with cutoff', p_henry, 'Torr', 3)
show('Low-pressure exponent without cutoff', slope_full)
show('Low-pressure exponent with cutoff', slope_capped)
show('Mean residence time at E0', 1/arrival, 's', 3)
show('Mean residence time at cutoff', cap_life, 's', 3)
for time in (1.0, 10.0):
    print(f'Coverage left after {time:g} s purge: {residual(time):.3e}, '
          f'law {purge_law[time]:.3e}, '
          f'with cutoff {residual_capped(time):.3e}')
show('Longest relaxation time at 0.001 Torr', slow_time, 's', 3)
show('Assumed second-layer binding', E_second, 'eV')
show('Second-layer occupation bound at 0.1 Torr', second_01, digits=3)
show('Second-layer occupation bound at 1 Torr', second_1, digits=3)
show('Energy shift for tenfold prefactor', kT*np.log(10), 'eV', 3)
show('Repulsion that imitates the mid-slope', repulsion, 'eV')
show('Largest coverage difference of that imitation', mimic, digits=3)
show('Coverage change, 50% ripple of period 0.06 eV', ripple_fine, digits=3)
show('Coverage change, 50% ripple of period 0.12 eV', ripple_coarse, digits=3)
show('Higher temperature', T_hot, 'K')
show('Half-coverage pressure at higher temperature', p_half_hot, 'Torr')
show('Low-pressure exponent at higher temperature', tail_hot)
show('Variance-equivalent n at higher temperature', n_var_hot)
show('Mid-slope n at higher temperature', n_mid_hot)
print('PASS')
```

Printed output:

```
Largest mixture-integral error: 2.2e-16
Largest continuation error: 9.4e-12
Exponent n: 0.6
Temperature: 400 K
Half-coverage pressure: 0.1 Torr
Site density: 5 nm^-2
Attempt rate: 1e+13 s^-1
Thermal energy kT: 0.03447 eV
Arrival rate per site at half coverage: 8.276e+04 s^-1
Central binding energy E0: 0.6415 eV
Peak density per unit x: 0.2191
Peak density per energy: 6.355 eV^-1
Standard deviation: 0.08336 eV
Full width at half maximum: 0.1283 eV
Reduced full width: 3.722
Site fraction more than 0.2 eV above E0: 0.01567
Coverage at 0.001 Torr: mixture 0.0594, single energy 0.0099
Coverage at 0.01 Torr: mixture 0.2008, single energy 0.0909
Coverage at 0.1 Torr: mixture 0.5000, single energy 0.5000
Coverage at 1 Torr: mixture 0.7992, single energy 0.9091
Site fraction at negative energy: 7.14e-06
Upper energy cutoff: 1.2 eV
Site fraction above cutoff: 3.02e-05
Henry crossover pressure with cutoff: 9.18e-09 Torr
Low-pressure exponent without cutoff: 0.6
Low-pressure exponent with cutoff: 0.9999
Mean residence time at E0: 1.21e-05 s
Mean residence time at cutoff: 132 s
Coverage left after 1 s purge: 5.052e-04, law 5.050e-04, with cutoff 4.751e-04
Coverage left after 10 s purge: 1.269e-04, law 1.269e-04, with cutoff 9.747e-05
Longest relaxation time at 0.001 Torr: 0.00121 s
Assumed second-layer binding: 0.45 eV
Second-layer occupation bound at 0.1 Torr: 0.00385
Second-layer occupation bound at 1 Torr: 0.0372
Energy shift for tenfold prefactor: 0.0794 eV
Repulsion that imitates the mid-slope: 0.09192 eV
Largest coverage difference of that imitation: 0.0268
Coverage change, 50% ripple of period 0.06 eV: 0.000187
Coverage change, 50% ripple of period 0.12 eV: 0.00743
Higher temperature: 450 K
Half-coverage pressure at higher temperature: 0.8387 Torr
Low-pressure exponent at higher temperature: 0.675
Variance-equivalent n at higher temperature: 0.6449
Mid-slope n at higher temperature: 0.6384
PASS
```
